# Why a half-shifted k-point grid breaks threefold symmetry

**Q.** I relaxed a planar hexagonal SiC monolayer starting from the symmetric structure. With a k-point grid shifted by half a step along both reciprocal vectors, the atoms felt an in-plane force. With a Gamma-centred grid they did not. The crystal was the same, so what changed?

**A.** The set of points at which you sampled it. A threefold axis makes certain quantities equal when you integrate over the whole Brillouin zone. A finite sum inherits those equalities if a 120° rotation carries the set of sampling points onto itself. The Gamma-centred set has this property and the half-shifted set does not.

**Q.** Both look like regular grids. Show me the failure in coordinates.

**A.** Take lattice vectors $\mathbf a_1,\mathbf a_2$ of length $a$ at 120° to each other. With $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$, the reciprocal vectors are

$$\mathbf b_1=\frac{2\pi}{a}\left(1,\frac1{\sqrt3}\right),\qquad \mathbf b_2=\frac{2\pi}{a}\left(0,\frac2{\sqrt3}\right).$$

They have equal length and point at 30° and 90°. A rotation $C$ by 120° turns them to 150° and 210°, which are the directions of $\mathbf b_2-\mathbf b_1$ and $-\mathbf b_1$, again of the same length. A point $\mathbf k=x_1\mathbf b_1+x_2\mathbf b_2$ therefore goes to

$$x_1(\mathbf b_2-\mathbf b_1)-x_2\mathbf b_1=(-x_1-x_2)\,\mathbf b_1+x_1\mathbf b_2 .$$

In coordinates, the rotation is the matrix

$$M=\begin{pmatrix}-1&-1\\1&0\end{pmatrix},\qquad \det M=1 .$$

An $N\times N$ grid with shift $s=(s_1,s_2)$ consists of the points $x=(n+s)/N$, where $n$ is a pair of integers and points differing by a reciprocal vector count as one. After rotation,

$$Mx=\frac{Mn+Ms}{N}.$$

Since $M$ has integer entries and determinant 1, its inverse also has integer entries. So $Mn$ runs once through all integer pairs, just as $n$ did. The rotated set is thus the same kind of grid, with shift $Ms$ in place of $s$. The two grids coincide if $Ms-s$ is a pair of integers; otherwise they share no point at all.

For the Gamma-centred grid $s=0$ and $Ms=0$. For the half shift, dropping integers at each turn,

$$\left(\tfrac12,\tfrac12\right)\to\left(-1,\tfrac12\right)\equiv\left(0,\tfrac12\right)\to\left(-\tfrac12,0\right)\equiv\left(\tfrac12,0\right)\to\left(-\tfrac12,\tfrac12\right)\equiv\left(\tfrac12,\tfrac12\right).$$

The rotation cycles through three different grids. $N$ has dropped out of the condition, so a finer mesh does not restore the symmetry of the point set. It only makes the consequences smaller.

**Q.** My code uses reciprocal vectors at 120°. Does that rescue the half shift?

**A.** No. Call them $\mathbf b_1'$ and $\mathbf b_2'=C\mathbf b_1'$. Three successive directions add to zero, so $C\mathbf b_2'=-\mathbf b_1'-\mathbf b_2'$, and coordinates transform as $(y_1,y_2)\to(-y_2,\,y_1-y_2)$. The half shift goes to $(-\tfrac12,0)\equiv(\tfrac12,0)$, again a different grid.

**Q.** Is Gamma-centring the only choice that works?

**A.** Solve the condition. In the 60° convention, $Ms-s$ must be an integer pair $(p,q)$:

$$-2s_1-s_2=p,\qquad s_1-s_2=q .$$

The second equation gives $s_2=s_1-q$. Inserting this in the first gives $-3s_1+q=p$, so $3s_1=q-p$ is an integer. Modulo integers there are three solutions: $(0,0)$, $(\tfrac13,\tfrac13)$ and $(\tfrac23,\tfrac23)$. In the 120° convention the last two read $(\tfrac13,\tfrac23)$ and $(\tfrac23,\tfrac13)$.

The third-step shifts keep the threefold axis but lose something else: reversing $\mathbf k$ turns $\tfrac13$ into $-\tfrac13\equiv\tfrac23$, so $\mathbf k$ and $-\mathbf k$ are not both on the grid. The half-shifted grid does keep such pairs, because $-\tfrac12\equiv\tfrac12$.

**Q.** If I ask for a "Monkhorst–Pack" grid, which one do I get?

**A.** With the original formula the coordinates are

$$x=\frac{2r-N-1}{2N}=\frac{r-(N+1)/2}{N},\qquad r=1,\dots,N .$$

For odd $N$, $(N+1)/2$ is an integer and the grid contains Gamma. For even $N$ it is a half-integer and you get the half shift. Codes differ in what they attach to the name, so inspect the list of points.

**Q.** Is there a picture in real space?

**A.** Sampling on this grid is equivalent to treating an $N\times N$ supercell with a boundary condition. A Bloch state on the grid obeys

$$\psi(\mathbf r+N\mathbf a_1)=e^{iN\mathbf k\cdot\mathbf a_1}\psi(\mathbf r)=e^{2\pi i(n_1+s_1)}\psi(\mathbf r)=e^{2\pi is_1}\psi(\mathbf r),$$

and likewise for $\mathbf a_2$. The threefold axis makes $\mathbf a_1$, $\mathbf a_2$ and $\mathbf a_3=-\mathbf a_1-\mathbf a_2$ equivalent. Their phases are $e^{2\pi is_1}$, $e^{2\pi is_2}$ and $e^{-2\pi i(s_1+s_2)}$, with product 1.

With half shifts each phase is a sign. Three minus signs would have product $-1$, so three equal signs must all be plus: that is the Gamma-centred grid. The shift $(\tfrac12,\tfrac12)$ gives $-,-,+$. The wave function changes sign across the supercell in two directions and not in the third, and the electrons can tell the directions apart.

**Q.** How does that become a force on an atom?

**A.** Through unequal bonds. I use a model of the $\pi$ electrons of the monolayer: one orbital per atom, nearest-neighbour hopping, a filled lower band, and two spins. Atom A (silicon) has level $+\Delta$ and atom B (carbon) has $-\Delta$. The bond vectors from A, of length $d=a/\sqrt3$, are

$$\boldsymbol\delta_1=\frac{2\mathbf a_1+\mathbf a_2}{3},\quad \boldsymbol\delta_2=\frac{-\mathbf a_1+\mathbf a_2}{3},\quad \boldsymbol\delta_3=-\frac{\mathbf a_1+2\mathbf a_2}{3}.$$

The coupling between A and B is $-h$, with $h(\mathbf k)=\sum_jt_je^{i\mathbf k\cdot\boldsymbol\delta_j}$. The two-level problem has energies $\pm\varepsilon$, where $\varepsilon=\sqrt{\Delta^2+|h|^2}$. With angle brackets for the grid average, the energy per cell is $E=-2\langle\varepsilon\rangle$. Since $\partial|h|^2/\partial t_j=2\,\mathrm{Re}(h^*e^{i\mathbf k\cdot\boldsymbol\delta_j})$,

$$\frac{\partial E}{\partial t_j}=-2p_j,\qquad p_j=\left\langle\frac{\mathrm{Re}(h^*e^{i\mathbf k\cdot\boldsymbol\delta_j})}{\varepsilon}\right\rangle .$$

The number $p_j$ is the bond order: it measures how much bond $j$ contributes to binding.

Now set all $t_j=t$ and write $\theta_i=2\pi x_i=\mathbf k\cdot\mathbf a_i$. Using $\boldsymbol\delta_1-\boldsymbol\delta_2=\mathbf a_1$, $\boldsymbol\delta_2-\boldsymbol\delta_3=\mathbf a_2$ and $\boldsymbol\delta_1-\boldsymbol\delta_3=\mathbf a_1+\mathbf a_2$,

$$\begin{aligned}
p_1&=t\left\langle[1+\cos\theta_1+\cos(\theta_1+\theta_2)]/\varepsilon\right\rangle,\\
p_2&=t\left\langle[1+\cos\theta_1+\cos\theta_2]/\varepsilon\right\rangle,\\
p_3&=t\left\langle[1+\cos\theta_2+\cos(\theta_1+\theta_2)]/\varepsilon\right\rangle,
\end{aligned}$$

where $|h|^2=t^2[3+2\cos\theta_1+2\cos\theta_2+2\cos(\theta_1+\theta_2)]$. A 120° rotation permutes the three cosines, leaves $\varepsilon$ alone and permutes the bonds. An invariant grid therefore gives $p_1=p_2=p_3$. The half-shifted grid guarantees less: it is unchanged when $\theta_1$ and $\theta_2$ are exchanged, which gives $p_1=p_3$ but says nothing about $p_2$.

**Q.** Is there a case I can do by hand?

**A.** Take $N=1$. The half-shifted grid is then a single point, $\theta_1=\theta_2=\pi$, the midpoint of one zone edge. The cosines of $\theta_1$, $\theta_2$, $\theta_1+\theta_2$ are $-1,-1,+1$, so $|h|^2=t^2(3-2-2+2)=t^2$ and

$$p_1=p_3=\frac{t}{\sqrt{\Delta^2+t^2}},\qquad p_2=-\frac{t}{\sqrt{\Delta^2+t^2}} .$$

One of three equivalent bonds even appears antibonding. The Gamma point alone has all cosines equal to 1 and gives $3t/\sqrt{\Delta^2+9t^2}$ for every bond: a poor value, but a symmetric one. Symmetry and accuracy are separate properties of a grid.

**Q.** And the force itself?

**A.** Let the hopping depend on bond length as $t_j=t\exp[-\beta(d_j/d-1)]$. Moving atom A (and its periodic copies) by a small $\mathbf u$ changes the bond lengths to $d_j\approx d-\mathbf e_j\cdot\mathbf u$, with $\mathbf e_j=\boldsymbol\delta_j/d$, so $t_j\approx t(1+\beta\,\mathbf e_j\cdot\mathbf u/d)$. The move also multiplies $h$ by a common phase, which leaves $|h|$ unchanged. Hence

$$\mathbf F=-\frac{\partial E}{\partial\mathbf u}=2\sum_jp_j\frac{\partial t_j}{\partial\mathbf u}=\frac{2t\beta}{d}\sum_jp_j\mathbf e_j .$$

Equal bond orders give zero, because $\mathbf e_1+\mathbf e_2+\mathbf e_3=0$. A repulsion depending on bond length alone cancels for the same reason. With $p_1=p_3$ and $\mathbf e_1+\mathbf e_3=-\mathbf e_2$,

$$\mathbf F=\frac{2t\beta}{d}(p_2-p_1)\,\mathbf e_2 .$$

The false force lies along the odd bond.

**Q.** Put in numbers for SiC.

**A.** I take rough round parameters: $a=0.31$ nm, hence $d=0.179$ nm, with $t=2$ eV, a gap $2\Delta=2.5$ eV and $\beta=3$. On a $6\times6$ grid the Gamma-centred choice gives 0.48459 for all three bonds. The half-shifted choice gives 0.48591, 0.48411 and 0.48591. The prefactor is $2\times2\times3/0.179=67$ eV/nm, so

$$F=67\times(0.48411-0.48591)\approx-0.12\ \text{eV/nm}.$$

The minus sign means that silicon is pushed away from its neighbour on bond 2. An imbalance of less than half a percent in the bond orders is enough. As a test of the force formula, I displaced the atom by $\pm10^{-5}$ nm along each axis and differenced the energies from direct diagonalization; the forces agreed to better than $10^{-5}$ eV/nm on both grids.

**Q.** How fast does it go away?

**A.** With the model held fixed, the half-shifted grids give:

| Grid | Force along bond 2 (eV/nm) |
|---|---|
| $4\times4$ | $-1.1$ |
| $6\times6$ | $-0.12$ |
| $8\times8$ | $+0.043$ |
| $12\times12$ | $-0.0013$ |
| $24\times24$ | $-1.9\times10^{-7}$ |

The Gamma-centred forces for these sizes are at rounding level, below $10^{-13}$ eV/nm. The sign reversal at $N=8$ shows that the approach to zero is not one-sided; I have no derivation of that sign.

The rapid decrease comes from the gap. Expand the integrand in waves $e^{i\mathbf k\cdot\mathbf R}$, with $\mathbf R$ a lattice vector. The grid average removes all of them except those with $\mathbf R=N(m_1\mathbf a_1+m_2\mathbf a_2)$, which survive with the sign $(-1)^{m_1+m_2}$. The term $\mathbf R=0$ is the true integral and the others are the error. Because $\varepsilon$ never vanishes, the integrand is smooth enough that its coefficients fall exponentially with $|\mathbf R|$. A sharp Fermi edge in a metal removes that smoothness, and convergence is then slower.

**Q.** Then why would anyone shift a grid?

**A.** Because the energy can improve. A $2N\times2N$ Gamma-centred grid has points $(m_1,m_2)/(2N)$. Sorting them by whether $m_1$ and $m_2$ are even or odd gives four $N\times N$ grids, with shifts $(0,0)$, $(\tfrac12,\tfrac12)$, $(0,\tfrac12)$ and $(\tfrac12,0)$. The last three are rotations of one another, so they give the same energy for a symmetric crystal:

$$4E_{2N}=E_\Gamma+3E_{\rm half}.$$

Subtract four times the converged energy from both sides and solve for the half-shifted error:

$$\eta_{\rm half}=-\tfrac13\eta_\Gamma+\tfrac43\eta_{2N}.$$

Once $\eta_{2N}$ is negligible, the shifted error is three times smaller and has the opposite sign. For the $6\times6$ grids, relative to a $96\times96$ Gamma-centred grid, the errors are 1.162 meV per cell (Gamma) and $-0.385$ meV (half-shifted). The $12\times12$ error is 0.0018 meV, and indeed $(-1.162+4\times0.0018)/3=-0.385$. The shifted grid has the better energy and the worse force. A good total energy does not certify the forces.

**Q.** Can I keep that energy and symmetrise the forces afterwards?

**A.** For a fixed Hamiltonian, yes. Averaging the results over the three rotations equals averaging over the three half-shifted grids, at the price of $3N^2$ points if you compute them all. In the example the mean bond order becomes $(2\times0.48591+0.48411)/3=0.48531$, against 0.48513 converged, and the force vanishes.

In a self-consistent calculation the density has already responded to the lopsided sampling, and symmetrising the final force does not undo that. The density must be symmetrised during the iterations too. Nor may you shorten the list of shifted points by treating rotated points as members of the same grid, since they are not.

**Q.** How far should I trust 0.12 eV/nm for a real monolayer?

**A.** Only as an illustration of how large such a force can be in an undoped, planar sheet. The lattice constant and gap are roughly those of semilocal density-functional calculations; the quasiparticle gap is larger. The hopping is not fitted to any band, and it is probably too large. With $t=2$ eV the direct gap at the zone-edge midpoint M is 4.7 eV, 2.2 eV above the gap at the zone corner K, whereas a rough local-density calculation gives a difference of only about 1 eV. A hopping matched to both gaps lies well below 2 eV and brings the force down to a few hundredths of an eV/nm. I changed one thing at a time on the half-shifted $6\times6$ grid. The gap and the hopping matter a great deal: a gap of 3.5 eV reduces the force to $-0.05$ eV/nm and a gap of 4.5 eV to $-0.02$ eV/nm, while $t=1.5$ eV with the original gap gives $-0.04$ eV/nm.

A second-neighbour hopping difference of 0.1 eV, with the gap held fixed, changes the force by about 0.002 eV/nm, up or down according to its sign. A rough model of the $\sigma$ bonds, with couplings of 6 eV along a bond and 2 eV within an atom, adds $-0.0002$ eV/nm of radial force; raising the second coupling to 3 eV makes this $-0.04$ eV/nm. Thermal excitation across the gap at 300 K carries a factor of $10^{-21}$.

Exchange lets stronger bonds acquire stronger hopping. With a neighbour repulsion of 2 eV, the imbalance of the bond orders grows by about 40%. The force grows as much, to $-0.17$ eV/nm, if the hopping without exchange keeps the slope $t\beta/d$ used above. If instead the full hopping, exchange included, has that slope, it matters how the slope is defined: the force stays near $-0.12$ eV/nm if it describes moving one atom, but is about $-0.16$ eV/nm if it describes stretching all bonds equally.

A working transistor channel breaks the filled-band assumption. Take $10^{13}$ electrons per cm², or 0.1 per nm². The cell area is $\sqrt3a^2/2=0.083$ nm², so there are 0.0083 extra electrons per cell. One point of a $6\times6$ grid holds $2/36=0.056$, several times the whole carrier population. An electron in the upper band changes each $p_j$ by at most $\tfrac12$, because its energy is $+\varepsilon$ and $|\partial\varepsilon/\partial t_j|\le|h|/\varepsilon\le1$. The bond orders therefore shift by at most 0.004. This is a ceiling, not an estimate: in this model the bottom of the upper band is at K, where $|h|$ is small, and electrons there change the bond orders less. That comfort does not carry over to real SiC. The model puts the empty band at M 1.1 eV above K, while a rough local-density calculation puts it only about 0.2 eV above, and at M, where $|h|=t$, an electron comes close to the ceiling. Even within the model, these carriers at 300 K move the $6\times6$ force to $-0.14$ eV/nm and reverse the $8\times8$ force from $+0.043$ to $-0.09$ eV/nm. But the ceiling lies above the imbalance of 0.0018 that produced our force, so this argument does not guarantee that the undoped value survives doping. A doped channel needs its own calculation.

**Q.** Does such a force matter for the structure?

**A.** A rough optical phonon energy of 0.1 eV and the Si–C reduced mass of 8.41 u give a stiffness $\mu\omega^2\approx2.0\times10^3$ eV/nm². The false relative displacement is about $0.12/2000=6\times10^{-5}$ nm, or 0.03% of the bond length. That is small for a bond length, but it is a spurious loss of symmetry, and it can split levels that should be degenerate.

If you require forces below 0.1 eV/nm, the half-shifted $6\times6$ grid fails in this model with $t=2$ eV and the $8\times8$ grid passes; with $t=1.5$ eV the $6\times6$ grid passes too. For forces, stresses or anything directional in a hexagonal layer with a threefold axis, use a Gamma-centred grid and converge it in $N$: symmetry removes the false force, but not the remaining error in the bond order. The numerical output below lists most of the values used here.

## Table of computed values

```
lattice constant 0.31 nm, bond length 0.1790 nm
hopping 2.0 eV, gap 2.5 eV, beta 3.0
half shift under repeated 120-degree turns, modulo 1: (0.5,0.5) -> (0.0,0.5) -> (0.5,0.0) -> (0.5,0.5)
determinant of (rotation - 1): 3
allowed shifts, b vectors at 60 deg, in twelfths of a step: [(0, 0), (4, 4), (8, 8)]
allowed shifts, b vectors at 120 deg, in twelfths of a step: [(0, 0), (4, 8), (8, 4)]
Gamma 6x6 grid: share of points turned onto the grid 100 %
half-shifted 6x6 grid: share of points turned onto the grid 0 %
bond orders 1,2,3, Gamma 6x6: 0.48459, 0.48459, 0.48459
bond orders 1,2,3, half-shifted 6x6: 0.48591, 0.48411, 0.48591
bond orders 1,2,3, third-shifted 6x6: 0.48537, 0.48537, 0.48537
bond orders 1,2,3, converged 96x96: 0.48513, 0.48513, 0.48513
force on first atom, positive = toward its neighbour on bond 2:
  half-shifted 4x4: -1.108e+00 eV/nm
  half-shifted 6x6: -1.207e-01 eV/nm
  half-shifted 8x8: 4.250e-02 eV/nm
  half-shifted 12x12: -1.300e-03 eV/nm
  half-shifted 24x24: -1.908e-07 eV/nm
largest Gamma-grid force for these N: 4e-14 eV/nm
converged band energy per cell: -6.882832 eV
energy error, Gamma 6x6: 1.1621 meV per cell
energy error, half-shifted 6x6: -0.3850 meV per cell
energy error, Gamma 12x12: 0.0018 meV per cell
error ratio half-shifted/Gamma, 6x6: -0.3313
neglected effects, half-shifted 6x6 grid, rough inputs:
  second-neighbour hopping difference 0.1 eV: force becomes -0.1225 eV/nm
  exchange feedback, repulsion 2.0 eV: force becomes -0.1666 eV/nm
  sigma bonds, couplings 6.0 and 2.0 eV: added radial force -1.96e-04 eV/nm
  thermal factor exp(-gap/2kT) at 300 K: 1.0e-21
optical phonon energy 0.1 eV, reduced mass 8.41 u
stiffness 2013 eV/nm^2
false relative displacement -6.00e-05 nm
```
